# How silica terminations can dope a monolayer n-type or p-type: a program that tests the result

```python
"""
Result under test, for carriers free in the band and not bound to the ions:
a silica surface donor n-dopes a monolayer if its (+/0)
level lies above the conduction edge; an acceptor p-dopes it if its (0/-)
level lies below the valence edge. Both signs on one channel need
donor level - acceptor level > gap (low temperature).
Symbols: offset = driving energy of transfer (eV), density = defects per nm^2,
dos = band density of states (1/(eV nm^2)), eta = Fermi energy into the band,
gap_d, gap_eps = spacing and permittivity between defect and channel sheets.
Lengths are in nm (angstrom in the cluster geometries) and energies in eV
unless a name says otherwise.
"""
import numpy as np
import mpmath as mp_math
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit, erfc
from pyscf import gto, scf, mp, lib

lib.num_threads(1)
HARTREE = const.physical_constants["Hartree energy in eV"][0]
KB = const.k / const.e
COUL = const.e / (4 * np.pi * const.epsilon_0) * 1e9
SHEET = 4 * np.pi * COUL
KIN = const.hbar**2 / (2 * const.m_e * const.e) * 1e18
TO_CM = 1e14

# ---------- silanol clusters: chemistry of the terminations ----------
# H1: hydrogen on silicon; O2, H2: water neighbour; H: hydroxyl hydrogen
BASIS = {"H": "cc-pvdz", "O": "aug-cc-pvdz", "Si": "6-31g*",
         "H1": "6-31g", "O2": "6-31g*", "H2": "6-31g"}


def cluster_energies(atoms, states):
    """UMP2 energies in eV for (charge, unpaired electrons) at one geometry."""
    symbols = [a[0] for a in atoms]
    basis = {s: BASIS[s] for s in set(symbols)}
    core = sum(5 if s == "Si" else 1 if s[0] == "O" else 0 for s in symbols)
    integrals, energies = None, []
    for charge, spin in states:
        mol = gto.M(atom=atoms, charge=charge, spin=spin, basis=basis, verbose=0)
        if integrals is None:
            integrals = mol.intor("int2e", aosym="s8")
        mf = scf.UHF(mol)
        mf._eri = integrals
        mf.conv_tol = 1e-8
        mf.kernel()
        if not mf.converged:
            orbitals, occupations = mf.mo_coeff, mf.mo_occ
            mf = mf.newton()
            mf.kernel(orbitals, occupations)
        assert mf.converged
        total = mf.e_tot
        if mol.nelectron > 1:
            total += mp.UMP2(mf, frozen=core).kernel()[0]
        energies.append(total * HARTREE)
    return energies


def direction(angle_deg):
    a = np.radians(angle_deg)
    return np.array([np.sin(a), 0.0, np.cos(a)])


def siloxy(bond):
    """H3Si-O with the Si-O bond (angstrom) along z."""
    atoms = [("Si", (0.0, 0.0, 0.0)), ("O", (0.0, 0.0, bond))]
    for phi in np.radians([60, 180, 300]):
        atoms.append(("H1", (1.395 * np.cos(phi), 1.395 * np.sin(phi), -0.493)))
    return atoms


def add_h(atoms, angle, length):
    oxygen = np.array(atoms[1][1])
    return atoms + [("H", tuple(oxygen + length * direction(angle)))]


def add_water(atoms, angle, distance, gives_hydrogen):
    """Water near the siloxy oxygen, giving or accepting a hydrogen bond."""
    u, y = direction(angle), np.array([0.0, 1.0, 0.0])
    ow = np.array(atoms[1][1]) + distance * u
    if gives_hydrogen:
        t = np.radians(104.5)
        arms = [-u, -np.cos(t) * u + np.sin(t) * y]
    else:
        t = np.radians(52.25)
        arms = [np.cos(t) * u + s * np.sin(t) * y for s in (1, -1)]
    return atoms + [("O2", tuple(ow))] + [("H2", tuple(ow + 0.96 * v)) for v in arms]


radical = siloxy(1.65)
silanol = add_h(siloxy(1.65), 63, 0.96)
protonated = add_h(add_h(siloxy(1.85), 58, 0.98), -58, 0.98)
e_h = cluster_energies([("H", (0.0, 0.0, 0.0))], [(0, 1)])[0]
e_silanol, e_cation, e_anion = cluster_energies(silanol, [(0, 0), (1, 1), (-1, 1)])
silanol_ip, silanol_ea = e_cation - e_silanol, e_silanol - e_anion
donor_ip = cluster_energies(protonated, [(1, 0)])[0] - e_silanol - e_h
e_radical, e_siloxide = cluster_energies(radical, [(0, 1), (-1, 0)])
acceptor_ea = e_radical - e_siloxide

radical_w = add_water(radical, 60, 2.65, True)
silanol_w = add_water(silanol, 63, 2.80, False)
protonated_w = add_h(add_h(siloxy(1.85), 58, 1.05), -58, 0.98)
protonated_w = add_water(protonated_w, 58, 2.50, False)
donor_ip_w = (cluster_energies(protonated_w, [(1, 0)])[0]
              - cluster_energies(silanol_w, [(0, 0)])[0] - e_h)
e_radical_w, e_siloxide_w = cluster_energies(radical_w, [(0, 1), (-1, 0)])
acceptor_ea_w = e_radical_w - e_siloxide_w
assert donor_ip < silanol_ip - 2
assert acceptor_ea > silanol_ea + 2 and silanol_ea < 0
assert donor_ip_w < donor_ip - 0.3
assert acceptor_ea_w > acceptor_ea + 0.3

# ---------- polarization energy of an ion centred on the oxide surface ----------
eps_ox, eps_optical, ion_radius = 3.9, 2.1, 0.30
kappa = (1 + eps_ox) / 2
polarization = COUL / (2 * ion_radius) * (1 - 1 / kappa)


def field_energy(eps_below, eps_above):
    mean = (eps_below + eps_above) / 2
    total = 0.0
    for eps in (eps_below, eps_above):
        total += quad(lambda r: eps / (8 * np.pi) * COUL / (mean * r * r)**2
                      * 2 * np.pi * r * r, ion_radius, np.inf)[0]
    return total


assert abs(field_energy(1, 1) - field_energy(eps_ox, 1) - polarization) < 1e-6
donor_estimate = -donor_ip_w + polarization
acceptor_estimate = -acceptor_ea_w - polarization
assert donor_estimate > acceptor_estimate

# ---------- charge transfer between defect sheet and channel ----------
temperature, density = 300.0, 0.02
gap_d, gap_eps = 0.5, 2.5
mass_e, mass_h = 0.5, 0.6
dos_e = 4 * mass_e / (4 * np.pi * KIN)   # spin 2, valley 2
dos_h = 2 * mass_h / (4 * np.pi * KIN)   # spin-split valence edge, valley 2
drop_per_density = SHEET * gap_d / gap_eps


def carriers(eta, dos, temp):
    return dos * KB * temp * np.logaddexp(0, eta / (KB * temp))


def transfer(offset, dos, dens=density, temp=temperature,
             drop=drop_per_density, spread=0.0):
    """Transferred density; spread is a Gaussian width of the defect levels."""
    x = np.linspace(-4, 4, 401) if spread else np.zeros(1)
    weight = np.exp(-x * x / 2)
    weight /= weight.sum()

    def residual(eta):
        n = carriers(eta, dos, temp)
        arg = (offset + spread * x - eta - drop * n) / (KB * temp) - np.log(2)
        return n - dens * np.sum(weight * expit(arg))
    return carriers(brentq(residual, -3, 3), dos, temp)


# carrier density against an explicit sum over states in a periodic box
box = 60.0
k_axis = 2 * np.pi / box * np.arange(-70, 71)
kx, ky = np.meshgrid(k_axis, k_axis)
for eta_test in (-0.05, 0.04):
    levels = KIN / mass_e * (kx**2 + ky**2)
    summed = 4 * expit((eta_test - levels) / (KB * temperature)).sum() / box**2
    assert abs(summed / carriers(eta_test, dos_e, temperature) - 1) < 1e-3

# defect occupation from the derivative of the grand partition function
kt = KB * temperature


def log_z(mu):
    return np.log(1 + 2 * np.exp((mu - 0.03) / kt))


neutral = kt * (log_z(1e-5) - log_z(-1e-5)) / 2e-5
assert abs(1 - neutral - expit(0.03 / kt - np.log(2))) < 1e-6


# sheet potential drop and gate shift against a finite-difference Poisson solution
def poisson(gate, sigma_defect, sigma_channel):
    h, defect, channel, last = 0.1, 100, 105, 150
    eps = np.ones(last)
    eps[:defect], eps[defect:channel] = eps_ox, gap_eps
    matrix, rhs = np.zeros((last + 1, last + 1)), np.zeros(last + 1)
    matrix[0, 0], rhs[0] = 1, gate
    for i in range(1, last + 1):
        matrix[i, i - 1], matrix[i, i] = eps[i - 1] / h, -eps[i - 1] / h
        if i < last:
            matrix[i, i + 1] = eps[i] / h
            matrix[i, i] -= eps[i] / h
    rhs[defect], rhs[channel] = -SHEET * sigma_defect, -SHEET * sigma_channel
    phi = np.linalg.solve(matrix, rhs)
    return phi[defect], phi[channel]


phi_defect, phi_channel = poisson(0, density, -density)
assert abs(phi_defect - phi_channel - drop_per_density * density) < 1e-8


def gate_shift(thickness):
    return -SHEET * density * thickness / eps_ox


assert abs(poisson(gate_shift(10.0), density, 0)[1]) < 1e-8

# zero-temperature law against energy minimization and the thermal solver
dense = 0.2
for off in (-0.1, 0.2, 1.0):
    law = min(dense, max(0, off) / (1 / dos_e + drop_per_density))
    best = minimize_scalar(
        lambda n: -off * n + n * n / 2 * (1 / dos_e + drop_per_density),
        bounds=(0, dense), method="bounded", options={"xatol": 1e-9}).x
    assert abs(best - law) < 1e-5
    assert abs(transfer(off, dos_e, dense, 3.0) - law) < 0.01 * dense
pinned = 0.2 / (1 / dos_e + drop_per_density)


# half-ionization offset and weak-transfer law
def half_offset(dos):
    return (kt * np.log(np.expm1(density / (2 * dos * kt)))
            + drop_per_density * density / 2 + kt * np.log(2))


for dos in (dos_e, dos_h):
    assert abs(transfer(half_offset(dos), dos) / density - 0.5) < 1e-6
    weak = np.sqrt(density * dos * kt / 2) * np.exp(-0.2 / (2 * kt))
    assert abs(transfer(-0.2, dos, drop=0.0) / weak - 1) < 0.05

# ---------- three channels facing the same two terminations ----------
donor_level, acceptor_level = -3.7, -6.0
channels = {"MoS2-like": (-4.2, -6.2), "MoSe2-like": (-3.9, -5.8),
            "WSe2-like": (-3.5, -5.3)}
results, estimated = {}, {}
for name, (ec, ev) in channels.items():
    results[name] = (transfer(donor_level - ec, dos_e),
                     transfer(ev - acceptor_level, dos_h))
    estimated[name] = (transfer(donor_estimate - ec, dos_e) / density,
                       transfer(ev - acceptor_estimate, dos_h) / density)
fractions = {k: np.array(v) / density for k, v in results.items()}
assert min(fractions["MoSe2-like"]) > 0.9
assert fractions["MoS2-like"][0] > 0.9 and fractions["MoS2-like"][1] < 0.1
assert fractions["WSe2-like"][0] < 0.1 and fractions["WSe2-like"][1] > 0.9

# both signs on one channel require a level window wider than the gap
band_gap = 1.9


def best_weaker_sign(window):
    values = []
    for ec in np.linspace(-0.6, 0.6, 25):
        n = transfer(-ec, dos_e, temp=10.0)
        p = transfer(ec - band_gap + window, dos_h, temp=10.0)
        values.append(min(n, p) / density)
    return max(values)


assert best_weaker_sign(1.7) < 1e-3 and best_weaker_sign(2.3) > 0.9

# ---------- sizes of neglected effects ----------
spread = 0.3
spread_n = transfer(0.2, dos_e, spread=spread) / density
spread_p = transfer(0.2, dos_h, spread=spread) / density
hot_n = transfer(0.2, dos_e, temp=400.0) / density
hot_p = transfer(0.2, dos_h, temp=400.0) / density


def ewald_square(alpha):
    """Potential at a site of a unit square lattice in a neutralizing background."""
    i, j = np.meshgrid(np.arange(-8, 9), np.arange(-8, 9))
    r = np.hypot(i, j).ravel()
    r = r[r > 0]
    g = 2 * np.pi * r
    return (np.sum(erfc(alpha * r) / r)
            + 2 * np.pi * np.sum(erfc(g / (2 * alpha)) / g)
            - 2 * np.sqrt(np.pi) / alpha - 2 * alpha / np.sqrt(np.pi))


madelung = ewald_square(1.8)
s = mp_math.mpf("0.5")
beta = 4**(-s) * (mp_math.zeta(s, 0.25) - mp_math.zeta(s, 0.75))
assert abs(madelung - float(4 * mp_math.zeta(s) * beta)) < 1e-8
discreteness = -madelung * COUL * np.sqrt(density) / gap_eps

screen_length = 5.0
kappa_optical = (1 + eps_optical) / 2
edge_shift = COUL * np.log(kappa_optical) / (2 * screen_length)
edge_quad = COUL / 2 * quad(
    lambda q: 1 / (1 + screen_length * q)
    - 1 / (kappa_optical + screen_length * q), 0, np.inf)[0]
assert abs(edge_shift - edge_quad) < 1e-6


def bound_carrier(mass, r0, distance, screening=0.0):
    """Binding energy and rms radius in a Gaussian basis."""
    a = np.geomspace(1e-3, 1e3, 20)
    p = a[:, None] + a[None, :]
    norm = np.sqrt(2 * a / np.pi)
    nn = norm[:, None] * norm[None, :]
    overlap = nn * np.pi / p
    kinetic = nn * KIN / mass * 4 * np.outer(a, a) * np.pi / p**2
    t = np.linspace(np.log(1e-6), np.log(2e3), 1800)
    q = np.exp(t)
    kernel = q * np.exp(-q * distance) * q / (q * (kappa + r0 * q) + screening)
    gauss = np.exp(-q[None, None, :]**2 / (4 * p[:, :, None]))
    potential = -COUL * overlap * (gauss @ kernel) * (t[1] - t[0])
    energy, vectors = eigh(kinetic + potential, overlap)
    v = vectors[:, 0]
    return -energy[0], np.sqrt(v @ (nn * np.pi / p**2) @ v)


rydberg = const.physical_constants["Rydberg constant times hc in eV"][0]
hydrogen_2d = 4 * rydberg * mass_e / kappa**2
assert abs(bound_carrier(mass_e, 0.0, 0.0)[0] / hydrogen_2d - 1) < 0.01
binding_e, radius_e = bound_carrier(mass_e, screen_length, gap_d)
binding_h, radius_h = bound_carrier(mass_h, screen_length, gap_d)
gated = 0.1
compressibility = dos_e * (1 - np.exp(-gated / (dos_e * kt)))
binding_gated = bound_carrier(mass_e, screen_length, gap_d,
                              2 * np.pi * COUL * compressibility)[0]
assert binding_gated < binding_e / 2

field_mv_cm = SHEET * density / gap_eps * 10
attempt = 1e13
decay = np.sqrt(-donor_level / KIN)
tunnel_time = np.exp(2 * decay * gap_d) / attempt
oxide_thickness = 90.0

# ---------- printed numbers ----------
print("CLUSTERS: UMP2, idealized geometries, gas phase")
print(f"Saturated silanol: ionization {silanol_ip:.2f} eV, affinity {silanol_ea:.2f} eV")
print(f"Extra-H silanol ionization (neutral: silanol + H): {donor_ip:.2f} eV")
print(f"Same with one water neighbour: {donor_ip_w:.2f} eV")
print(f"Nonbridging-oxygen vertical affinity: {acceptor_ea:.2f} eV")
print(f"Same with one water neighbour: {acceptor_ea_w:.2f} eV")
print(f"Oxide permittivity {eps_ox}, interface mean {kappa:.2f}, ion radius {ion_radius} nm")
print(f"Polarization energy: {polarization:.2f} eV")
print(f"Estimated donor level: {donor_estimate:.2f} eV")
print(f"Estimated acceptor level: {acceptor_estimate:.2f} eV")
for name, (n, p) in estimated.items():
    print(f"{name}, estimated levels: donors {100 * n:.2g} %, acceptors {100 * p:.2g} % ionized")
print("EXAMPLE: chosen levels and rough channel parameters")
print(f"Donor level {donor_level} eV, acceptor level {acceptor_level} eV")
print(f"Level window: {donor_level - acceptor_level:.2f} eV")
print(f"Defect density: {density * TO_CM:.2e} cm^-2; temperature {temperature:.0f} K")
print(f"Sheet spacing {gap_d} nm, gap permittivity {gap_eps}")
print(f"Electron mass {mass_e} m0, hole mass {mass_h} m0")
print(f"Electron DOS {dos_e * TO_CM:.3e}, hole DOS {dos_h * TO_CM:.3e} eV^-1 cm^-2")
print(f"Thermal energy: {kt:.4f} eV")
for name, (ec, ev) in channels.items():
    n, p = results[name]
    print(f"{name}: Ec {ec} eV, Ev {ev} eV, gap {ec - ev:.1f} eV")
    print(f"  offsets: donor {donor_level - ec:+.2f}, acceptor {ev - acceptor_level:+.2f} eV")
    print(f"  donor surface: n = {n * TO_CM:.3e} cm^-2 ({100 * n / density:.1f} %)")
    print(f"  acceptor surface: p = {p * TO_CM:.3e} cm^-2 ({100 * p / density:.1f} %)")
print(f"Sheet potential drop at full transfer: {drop_per_density * density:.3f} eV")
print(f"Half-ionization offset: n {half_offset(dos_e):+.3f}, p {half_offset(dos_h):+.3f} eV")
print(f"T=0 electron limit at offset 0.20 eV: {pinned * TO_CM:.2e} cm^-2")
print(f"Gate shift, {oxide_thickness:.0f} nm oxide: donor {gate_shift(oxide_thickness):+.2f} V,"
      f" acceptor {-gate_shift(oxide_thickness):+.2f} V")
print("NEGLECTED EFFECTS, MoSe2-like channel")
print(f"Level spread {spread} eV: ionized donors {100 * spread_n:.1f} %,"
      f" acceptors {100 * spread_p:.1f} %")
print(f"At 400 K: ionized donors {100 * hot_n:.1f} %, acceptors {100 * hot_p:.1f} %")
print(f"Square-lattice constant: {madelung:.4f}")
print(f"Ion discreteness, rigid carriers, unpolarizable channel, favours transfer: {discreteness:.3f} eV")
print(f"Channel screening length {screen_length} nm, optical oxide permittivity {eps_optical}")
print(f"Inward shift of each band edge by oxide touching the layer: {edge_shift:.3f} eV")
print(f"Electron bound to ion: {binding_e:.3f} eV, rms radius {radius_e:.2f} nm")
print(f"Hole bound to ion: {binding_h:.3f} eV, rms radius {radius_h:.2f} nm")
print(f"Mean ion spacing: {1 / np.sqrt(density):.2f} nm")
print(f"Electron binding at gated density {gated * TO_CM:.1e} cm^-2: {binding_gated:.4f} eV")
print(f"Field between sheets: {field_mv_cm:.2f} MV/cm")
print(f"Tunnelling time at attempt rate {attempt:.0e} s^-1: {tunnel_time:.1e} s")
print("ALL CHECKS PASSED")
```

It prints:

```
CLUSTERS: UMP2, idealized geometries, gas phase
Saturated silanol: ionization 12.05 eV, affinity -2.42 eV
Extra-H silanol ionization (neutral: silanol + H): 5.73 eV
Same with one water neighbour: 4.64 eV
Nonbridging-oxygen vertical affinity: 2.91 eV
Same with one water neighbour: 3.65 eV
Oxide permittivity 3.9, interface mean 2.45, ion radius 0.3 nm
Polarization energy: 1.42 eV
Estimated donor level: -3.22 eV
Estimated acceptor level: -5.07 eV
MoS2-like, estimated levels: donors 1e+02 %, acceptors 4e-08 % ionized
MoSe2-like, estimated levels: donors 1e+02 %, acceptors 9.1e-05 % ionized
WSe2-like, estimated levels: donors 1e+02 %, acceptors 1.4 % ionized
EXAMPLE: chosen levels and rough channel parameters
Donor level -3.7 eV, acceptor level -6.0 eV
Level window: 2.30 eV
Defect density: 2.00e+12 cm^-2; temperature 300 K
Sheet spacing 0.5 nm, gap permittivity 2.5
Electron mass 0.5 m0, hole mass 0.6 m0
Electron DOS 4.177e+14, hole DOS 2.506e+14 eV^-1 cm^-2
Thermal energy: 0.0259 eV
MoS2-like: Ec -4.2 eV, Ev -6.2 eV, gap 2.0 eV
  offsets: donor +0.50, acceptor -0.20 eV
  donor surface: n = 2.000e+12 cm^-2 (100.0 %)
  acceptor surface: p = 5.059e+10 cm^-2 (2.5 %)
MoSe2-like: Ec -3.9 eV, Ev -5.8 eV, gap 1.9 eV
  offsets: donor +0.20, acceptor +0.20 eV
  donor surface: n = 1.994e+12 cm^-2 (99.7 %)
  acceptor surface: p = 1.990e+12 cm^-2 (99.5 %)
WSe2-like: Ec -3.5 eV, Ev -5.3 eV, gap 1.8 eV
  offsets: donor -0.20, acceptor +0.70 eV
  donor surface: n = 6.448e+10 cm^-2 (3.2 %)
  acceptor surface: p = 2.000e+12 cm^-2 (100.0 %)
Sheet potential drop at full transfer: 0.072 eV
Half-ionization offset: n -0.006, p +0.008 eV
T=0 electron limit at offset 0.20 eV: 5.18e+12 cm^-2
Gate shift, 90 nm oxide: donor -8.35 V, acceptor +8.35 V
NEGLECTED EFFECTS, MoSe2-like channel
Level spread 0.3 eV: ionized donors 72.3 %, acceptors 70.9 %
At 400 K: ionized donors 99.3 %, acceptors 98.8 %
Square-lattice constant: -3.9003
Ion discreteness, rigid carriers, unpolarizable channel, favours transfer: 0.318 eV
Channel screening length 5.0 nm, optical oxide permittivity 2.1
Inward shift of each band edge by oxide touching the layer: 0.063 eV
Electron bound to ion: 0.234 eV, rms radius 1.29 nm
Hole bound to ion: 0.242 eV, rms radius 1.19 nm
Mean ion spacing: 7.07 nm
Electron binding at gated density 1.0e+13 cm^-2: 0.0029 eV
Field between sheets: 1.45 MV/cm
Tunnelling time at attempt rate 1e+13 s^-1: 1.9e-09 s
ALL CHECKS PASSED
```
